**Loop formation by symmetric and masked linkers**

The program compares chain survival in molecular layer deposition when a linker's second end is live from the start and when it is unmasked after the dose. Here \(r\) is the ratio of loop closure to attachment at the starting site density, \(q\) the unmasked fraction of the linkers that attach, and \(\varepsilon\) the ratio of the unmasking rate to the attachment rate during the dose. It asserts that the symmetric surviving fraction \(U(r)/r\), with \(U(r)=1+2W_0(-\tfrac12e^{-(1+r)/2})\), agrees with integrated rate equations and with a stochastic simulation. For masked linkers it asserts the first-order loop law at three values of \(r\), and the upper bound \(r(q+\varepsilon)/2\) on loops per site for random parameters. It also asserts that very fast unmasking reproduces the symmetric result. The example gives both linkers the same attachment rate and assumes that ends still masked after their light exposure stay inactive in later cycles. Under these assumptions, 0.019 of the chain ends remain live after 100 symmetric half-cycles and 0.789 after 100 masked ones, with film thicknesses of 4.4 nm and 49.8 nm. Further output shows how finite reach, fresh sites and the closing barrier change the symmetric result, and how linker mass changes the rate ratio.

## Numerical verification

```python
"""
Molecular layer deposition: loops formed by symmetric and by masked linkers.

Result under test: a symmetric linker leaves the live fraction U(r)/r, with
U(r) = 1 + 2 W0(-exp(-(1+r)/2)/2) and r = closure rate / attachment rate.
A masked linker forms at most r (q + eps)/2 loops per site during the dose,
and afterwards at most as many loops as there are leftover free sites.
To first order in q and eps, the loops per site in a saturating dose are
the integral over b from 0 to 1 of (1-exp(-r b)) (q + eps (1-b)/b).

Symbols: free = uncapped sites, masked = tethers with a masked end,
live = tethers with a reactive end, loops = linkers bound at both ends,
all per initial surface site; attach = capping rate of a free site (1/s);
close = closure rate of a live tether at full site density (1/s);
unmask = unmasking rate (1/s); bare = q = unmasked fraction of attaching linkers;
eps = unmask/attach during the dose; theta = attach * dose time;
b = fraction of the initial sites still free.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint, quad, simpson
from scipy.special import lambertw

rng = np.random.default_rng(12)


def rates(state, time, attach, close, unmask, bare):
    free, masked, live, loops = state
    capping = attach * free
    closing = close * live * free
    return [-capping - closing,
            (1 - bare) * capping - unmask * masked,
            bare * capping + unmask * masked - closing,
            closing]


def evolve(state, duration, attach, close, unmask, bare):
    return odeint(rates, state, [0.0, duration],
                  args=(attach, close, unmask, bare),
                  rtol=1e-9, atol=1e-13, mxstep=50000)[-1]


def U(r):
    return 1 + 2 * lambertw(-0.5 * np.exp(-(1 + r) / 2)).real


def first_order_loops(r, bare, eps):
    return quad(lambda b: -np.expm1(-r * b) * (bare + eps * (1 - b) / b),
                0, 1, epsabs=1e-14)[0]


def symmetric_history(r0, count):
    r = [r0]
    for _ in range(count):
        r.append(U(r[-1]))
    return np.array(r) / r0


def stochastic_dose(i, j, number, attach, pair_rate):
    """Random capping times; return which sites end with a live tether."""
    cap_time = rng.exponential(1 / attach, number)
    i_first = cap_time[i] <= cap_time[j]
    first = np.where(i_first, i, j)
    second = np.where(i_first, j, i)
    loop_time = cap_time[first] + rng.exponential(1 / pair_rate, len(i))
    possible = np.flatnonzero(loop_time < cap_time[second])
    possible = possible[np.argsort(loop_time[possible])]
    alive = np.ones(number, dtype=bool)
    for p in possible:
        if alive[first[p]] and alive[second[p]]:
            alive[first[p]] = alive[second[p]] = False
    return alive


# ---- symmetric linker: formula against rate equations and random events
for r in (0.05, 0.5, 5.0, 50.0):
    final = evolve([1, 0, 0, 0], 60, 1, r, 0, 1)
    assert abs(final[2] - U(r) / r) < 1e-6
pair_i, pair_j = np.triu_indices(1000, 1)
for r in (0.5, 3.0):
    sample = [stochastic_dose(pair_i, pair_j, 1000, 1, r / 1000).mean()
              for _ in range(12)]
    # twelve finite random samples leave an error of several thousandths
    assert abs(np.mean(sample) - U(r) / r) < 0.02
assert abs(U(0.01) / 0.01 - (1 - 0.01)) < 2e-4
times = np.linspace(0, 40, 8001)
path = odeint(rates, [1, 0, 0, 0], times, args=(1, 0.5, 0, 1),
              rtol=1e-10, atol=1e-13)
assert abs(simpson(path[:, 0], x=times) - (1 + U(0.5) / 0.5) / 2) < 1e-6

# ---- masked linker: first-order law, bounds, and role of the timing
for bare, eps in ((0, 1e-3), (1e-3, 0), (1e-3, 1e-3)):
    for r in (0.01, 0.5, 3.0):
        final = evolve([1, 0, 0, 0], 60, 1, r, eps, bare)
        assert abs(final[3] / first_order_loops(r, bare, eps) - 1) < 0.02
        if r == 0.01:
            # the simple product law needs a small rate ratio as well
            assert abs(final[3] / (r * (bare + eps) / 2) - 1) < 0.02
for _ in range(60):
    r, eps = 10 ** rng.uniform(-2, 1), 10 ** rng.uniform(-4, 1)
    bare, theta = rng.uniform(0, 0.3), rng.uniform(1, 9)
    exposure = rng.uniform(1, 8)
    dosed = evolve([1, 0, 0, 0], theta, 1, r, eps, bare)
    assert dosed[3] <= r * (bare + eps) / 2 + 1e-8
    opened = evolve(dosed, exposure, 0, r, 1, 0)
    yield_ = 1 - np.exp(-exposure)
    left = np.exp(-theta)
    assert opened[2] >= yield_ * (1 - r * (bare + eps) - left) - left - 1e-7
for theta in (3, 6):
    dosed = evolve([1, 0, 0, 0], theta, 1, 0.5, 0, 0)
    opened = evolve(dosed, 200, 0, 0.5, 1, 0)
    assert abs(opened[2] - (1 - 2 * np.exp(-theta))) < 1e-6
instant = evolve([1, 0, 0, 0], 60, 1, 0.5, 1e4, 0)[2]
assert abs(instant - U(0.5) / 0.5) < 1e-3

# ---- worked example: chosen round parameters
T, pressure_torr, molar_mass = 350.0, 0.1, 60.0
site_density, probability = 4.0, 5e-5             # nm^-2, per collision
loop_prefactor, loop_barrier = 1e11, 0.75         # 1/s, eV
dark_prefactor, dark_barrier = 1e13, 1.25         # 1/s, eV
dose, light_time, bare = 3.0, 60.0, 0.002         # s, s, fraction
wavelength_nm, intensity = 365.0, 30.0            # nm, mW/cm2
cross_section, quantum_yield = 2e-17, 0.1         # cm2, per photon
linker_volume, N = 0.14, 100                      # nm3, half-cycles
kT_eV = const.k * T / const.e


def gas_flux(molar):
    mass = molar * 1e-3 / const.N_A
    pressure = pressure_torr * const.torr
    return pressure / np.sqrt(2 * np.pi * mass * const.k * T)


mass = molar_mass * 1e-3 / const.N_A
speed = np.sqrt(const.k * T / mass)
gas_density = pressure_torr * const.torr / (const.k * T)
mean_positive = quad(lambda x: x * np.exp(-x * x / 2)
                     / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(gas_density * speed * mean_positive / gas_flux(molar_mass) - 1) < 1e-8

flux_nm = gas_flux(molar_mass) * 1e-18
attach = flux_nm * probability / site_density
close = loop_prefactor * np.exp(-loop_barrier / kT_eV)
r0 = close / attach
dark = dark_prefactor * np.exp(-dark_barrier / kT_eV)
photon_energy = const.h * const.c / (wavelength_nm * 1e-9)
photon_flux = intensity * 1e-3 / photon_energy
light = photon_flux * cross_section * quantum_yield
theta, eps = attach * dose, dark / attach
left = np.exp(-theta)
unmask_yield = 1 - np.exp(-light * light_time)


def masked_step(fraction):
    dosed = evolve([fraction, 0, 0, 0], dose, attach, close, dark, bare)
    opened = evolve(dosed, light_time, 0, close, light + dark, 0)
    return opened[2], dosed[1] + dosed[2] + dosed[3], dosed[3]


def masked_bound(fraction):
    return fraction * (unmask_yield * (1 - r0 * fraction * (bare + eps) - left)
                       - left)


symmetric = symmetric_history(r0, 20000)
steps = np.arange(20001)
assert np.all(symmetric >= 1 / (1 + steps * r0) - 1e-12)
assert abs(symmetric[-1] * r0 * steps[-1] - 1) < 0.01
bound = [1.0]
for _ in range(20000):
    bound.append(masked_bound(bound[-1]))
bound = np.array(bound)
below = np.flatnonzero(bound[1:] < symmetric[1:])
assert len(below) > 0
crossing = below[0] + 1

masked, masked_linkers, first_loops = [1.0], 0.0, None
for _ in range(N):
    survivor, attached, loops = masked_step(masked[-1])
    first_loops = loops if first_loops is None else first_loops
    masked.append(survivor)
    masked_linkers += attached
masked = np.array(masked)
predicted_loops = first_order_loops(r0, bare, eps)
assert abs(first_loops / predicted_loops - 1) < 0.02
assert np.all(masked >= bound[:N + 1] - 1e-6)
assert masked[N] > 5 * symmetric[N]
symmetric_linkers = np.sum((symmetric[:N] + symmetric[1:N + 1]) / 2)
layer = site_density * linker_volume

alternating = 1.0
for _ in range(N // 2):
    alternating = U(r0 * alternating) / r0
    alternating = masked_step(alternating)[0]
assert 1.5 < alternating / symmetric[N] < 2.3

# dose length and pressure act differently on the symmetric linker
long_dose = evolve([1, 0, 0, 0], 10 * dose, attach, close, 0, 1)[2]
high_pressure = evolve([1, 0, 0, 0], 10 * dose, 10 * attach, close, 0, 1)[2]
assert abs(long_dose - symmetric[1]) < 1e-6
assert abs(high_pressure - U(r0 / 10) / (r0 / 10)) < 1e-6
assert high_pressure > long_dose

# ---- neglected effects: finite reach (eight neighbours on a square lattice)
side = 120
index = np.arange(side * side).reshape(side, side)
shifts = ((0, 1), (1, 0), (1, 1), (1, -1))
lattice_i = np.tile(index.ravel(), 4)
lattice_j = np.concatenate([np.roll(index, s, axis=(0, 1)).ravel()
                            for s in shifts])


def lattice_growth(mobile):
    alive = np.ones(side * side, dtype=bool)
    for _ in range(N):
        if mobile:
            alive = rng.permutation(alive)
        near = alive[lattice_i] & alive[lattice_j]
        alive &= stochastic_dose(lattice_i[near], lattice_j[near],
                                 side * side, attach, close / 8)
    return alive.mean()


mobile = np.mean([lattice_growth(True) for _ in range(3)])
frozen = np.mean([lattice_growth(False) for _ in range(3)])
# finite pair rates and a few hundred survivors shift the lattice result
assert abs(mobile / symmetric[N] - 1) < 0.25
assert frozen > 1.5 * mobile

fresh = 0.01
steady = 1.0
for _ in range(3000):
    steady = U(r0 * steady) / r0 + fresh
steady_estimate = np.sqrt(fresh / r0)
assert abs(steady / steady_estimate - 1) < 0.12
heavy_r = close / (gas_flux(160.0) * 1e-18 * probability / site_density)
absorbed = cross_section * site_density * 1e14
bond_barrier = 1.6
bond_rate = 1e13 * np.exp(-bond_barrier / kT_eV)
breaks = bond_rate * (dose + light_time) * N * (N + 1) / 2
assert absorbed < 0.05 and breaks < 0.01

# ---- printed results
print(f"temperature {T:.0f} K; pressure {pressure_torr:.1f} Torr")
print(f"linker molar mass {molar_mass:.0f} g/mol")
print(f"site density {site_density:.1f} nm^-2")
print(f"reaction probability per collision {probability:.1e}")
print(f"gas flux {flux_nm:.3e} nm^-2 s^-1")
print(f"attachment rate k {attach:.3f} s^-1")
print(f"loop prefactor {loop_prefactor:.0e} s^-1, barrier {loop_barrier:.2f} eV")
print(f"loop closure rate kappa {close:.3f} s^-1")
print(f"rate ratio r0 {r0:.4f}")
print(f"dose {dose:.0f} s; theta {theta:.3f}; leftover sites {left:.3e}")
print(f"dark prefactor {dark_prefactor:.0e} s^-1, barrier {dark_barrier:.2f} eV")
print(f"dark unmasking rate {dark:.3e} s^-1; epsilon {eps:.3e}")
print(f"unmasked impurity q {bare:.3f}")
print(f"light {wavelength_nm:.0f} nm, {intensity:.0f} mW/cm2, {light_time:.0f} s")
print(f"cross section {cross_section:.1e} cm2; quantum yield {quantum_yield:.1f}")
print(f"photon flux {photon_flux:.3e} cm^-2 s^-1")
print(f"light unmasking rate {light:.4f} s^-1; yield y {unmask_yield:.5f}")
print(f"first dose, loops per site, symmetric {(1 - symmetric[1]) / 2:.4f}")
print(f"first dose, loops per site, masked {first_loops:.3e}")
print(f"masked dose loops, first-order law {predicted_loops:.3e}")
print(f"masked dose-loop bound r0(q+epsilon)/2 {r0 * (bare + eps) / 2:.3e}")
print(f"masked live fraction after 1 half-cycle {masked[1]:.5f}")
print(f"masked lower bound after 1 half-cycle {bound[1]:.5f}")
for n in (1, 10, 100):
    print(f"symmetric live fraction, n={n}: {symmetric[n]:.5f}; "
          f"1/(1+n r0) {1 / (1 + n * r0):.5f}")
print(f"masked live fraction, n=10: {masked[10]:.4f}; n=100: {masked[N]:.4f}")
print(f"masked lower bound, n=100: {bound[N]:.4f}")
print(f"live-end ratio masked/symmetric, n=100: {masked[N] / symmetric[N]:.1f}")
print(f"only one of two linkers masked, n=100: {alternating:.4f}")
print(f"volume per linker {linker_volume:.2f} nm3; full layer {layer:.2f} nm")
print(f"thickness after 100 half-cycles, symmetric {layer * symmetric_linkers:.2f} nm")
print(f"thickness after 100 half-cycles, masked {layer * masked_linkers:.2f} nm")
print(f"thickness without any loss {layer * N:.2f} nm")
print(f"symmetric, tenfold dose time: live fraction {long_dose:.4f}")
print(f"symmetric, tenfold pressure: live fraction {high_pressure:.4f}")
print(f"instant unmasking at r=0.5: live {instant:.4f}; symmetric {U(.5)/.5:.4f}")
print(f"masked bound falls below symmetric at half-cycle {crossing}")
print(f"finite reach, n=100: mobile ends {mobile:.4f}; frozen ends {frozen:.4f}")
print(f"fresh sites {fresh:.2f} per half-cycle: steady live fraction {steady:.4f}")
print(f"square-root estimate of steady live fraction {steady_estimate:.4f}")
print(f"rate ratio for a 160 g/mol linker {heavy_r:.4f}")
for barrier in (0.70, 0.80):
    other_r = loop_prefactor * np.exp(-barrier / kT_eV) / attach
    print(f"loop barrier {barrier:.2f} eV: r0 {other_r:.3f}; "
          f"symmetric live, n=100 {symmetric_history(other_r, N)[N]:.4f}")
print(f"light absorbed by one masked layer, fraction {absorbed:.4f}")
print(f"bond barrier {bond_barrier:.1f} eV, prefactor 1e13 s^-1: "
      f"breaks per chain {breaks:.1e}")
print("verified")
```

It prints:

```
temperature 350 K; pressure 0.1 Torr
linker molar mass 60 g/mol
site density 4.0 nm^-2
reaction probability per collision 5.0e-05
gas flux 2.424e+05 nm^-2 s^-1
attachment rate k 3.030 s^-1
loop prefactor 1e+11 s^-1, barrier 0.75 eV
loop closure rate kappa 1.587 s^-1
rate ratio r0 0.5236
dose 3 s; theta 9.090; leftover sites 1.128e-04
dark prefactor 1e+13 s^-1, barrier 1.25 eV
dark unmasking rate 1.002e-05 s^-1; epsilon 3.306e-06
unmasked impurity q 0.002
light 365 nm, 30 mW/cm2, 60 s
cross section 2.0e-17 cm2; quantum yield 0.1
photon flux 5.512e+16 cm^-2 s^-1
light unmasking rate 0.1102 s^-1; yield y 0.99866
first dose, loops per site, symmetric 0.1603
first dose, loops per site, masked 4.434e-04
masked dose loops, first-order law 4.438e-04
masked dose-loop bound r0(q+epsilon)/2 5.245e-04
masked live fraction after 1 half-cycle 0.99755
masked lower bound after 1 half-cycle 0.99739
symmetric live fraction, n=1: 0.67943; 1/(1+n r0) 0.65633
symmetric live fraction, n=10: 0.16757; 1/(1+n r0) 0.16035
symmetric live fraction, n=100: 0.01897; 1/(1+n r0) 0.01874
masked live fraction, n=10: 0.9759; n=100: 0.7893
masked lower bound, n=100: 0.7792
live-end ratio masked/symmetric, n=100: 41.6
only one of two linkers masked, n=100: 0.0359
volume per linker 0.14 nm3; full layer 0.56 nm
thickness after 100 half-cycles, symmetric 4.42 nm
thickness after 100 half-cycles, masked 49.83 nm
thickness without any loss 56.00 nm
symmetric, tenfold dose time: live fraction 0.6794
symmetric, tenfold pressure: live fraction 0.9510
instant unmasking at r=0.5: live 0.6888; symmetric 0.6888
masked bound falls below symmetric at half-cycle 4649
finite reach, n=100: mobile ends 0.0194; frozen ends 0.0673
fresh sites 0.01 per half-cycle: steady live fraction 0.1449
square-root estimate of steady live fraction 0.1382
rate ratio for a 160 g/mol linker 0.8551
loop barrier 0.70 eV: r0 2.748; symmetric live, n=100 0.0037
loop barrier 0.80 eV: r0 0.100; symmetric live, n=100 0.0917
light absorbed by one masked layer, fraction 0.0080
bond barrier 1.6 eV, prefactor 1e13 s^-1: breaks per chain 2.9e-05
verified
```
